The 111 diffraction angle of orthorhombic hafnia

**Problem**

A hafnia film for a memory capacitor has an orthorhombic cell with edges a = 5.24 Å, b = 5.06 Å and c = 5.04 Å, all at right angles. It is examined with copper K-alpha radiation.

(a) At what angle two-theta does the first-order 111 reflection appear?

(b) The grains are about 10 nm thick. Can the position of this peak tell the orthorhombic phase from a tetragonal phase with edges 5.06, 5.06 and 5.20 Å, or from a monoclinic phase with edges 5.12, 5.17 and 5.29 Å and an angle β = 99.2° between the first and third edges? The two comparison cells are rough values.

Here θ is the angle between the incident beam and the reflecting planes, and 2θ is the angle between the incident and diffracted beams, which is what a diffractometer scale shows. The K-alpha1 wavelength is λ = 1.54059 Å. Scattering is elastic, and each wave is taken to scatter once.

**A tempting solution**

The 111 spacing is d = 2.9508 Å. Bragg's law, λ = 2d sin θ, gives

sin θ = 1.54059 / (2 × 2.9508) = 0.26104.

The instrument reads 2θ, so both sides are doubled:

sin 2θ = 2 × 0.26104 = 0.52208,

and hence 2θ = 31.5°. The monoclinic cell has a reflection at 31.7°, so the orthorhombic and monoclinic phases can hardly be told apart with this peak.

**Where it fails**

The spacing and the value of sin θ are correct. The fault is in the doubling, which treats the sine as proportional to its angle. The identity is

sin 2θ = 2 sin θ cos θ,

and the factor cos θ has been lost. Here cos θ = √(1 − 0.26104²) = 0.9653, so the true value of sin 2θ is 0.5040 and not 0.5221.

The size of the error follows from the series arcsin s = s + s³/6 + …. With s = sin θ,

arcsin(2s) − 2 arcsin(s) = (2s + 8s³/6) − (2s + 2s³/6) + … = s³ + ….

The terms linear in s cancel, so the mistake is harmless at very small angles. At s = 0.26104 the cubic term is 0.0178 rad, or 1.0°, and the higher terms bring the error to about 1.2°. That is larger than the width of the peak, as found below, and it moves the reflection almost onto a line of another phase. The angle must be found first and doubled afterwards.

**The spacing**

Measure x, y and z along the three edges. The 111 planes are

x/a + y/b + z/c = m, with m any integer.

At a lattice point x/a, y/b and z/c are integers, so their sum is an integer and the point lies on one of these planes. No plane is empty, because the lattice point (ma, 0, 0) lies on plane m.

The normal to all of them is the vector g = (1/a, 1/b, 1/c), since the equation of the plane reads g·r = m. The point of plane m = 1 nearest the origin lies along the normal, r = t g. Inserting this gives t|g|² = 1, so t = 1/|g|², and the distance from the origin is t|g| = 1/|g|. Plane m lies m times as far away, so neighbouring planes are separated by

d = 1/|g|, or 1/d² = 1/a² + 1/b² + 1/c².

Reciprocal squares are added, not squares. If the three edges are equal, the formula reduces to d = a/√3, one third of the cube's body diagonal. With unequal edges the body diagonal (a, b, c) is no longer parallel to g, so a third of its length is no longer the perpendicular spacing.

Exchanging the names of the axes leaves the sum unchanged. For this reflection it does not matter which edge is called a. For a reflection such as 200 it would.

The numbers are

1/a² = 0.036420 Å⁻²
1/b² = 0.039057 Å⁻²
1/c² = 0.039368 Å⁻²

with the sum 0.114844 Å⁻², and therefore d = 1/√0.114844 = 2.9508 Å.

**The angle**

Consider two scattering points separated by d along the normal. The incident beam has a component sin θ along the normal, so it travels an extra d sin θ to reach the deeper point. The diffracted beam leaves at the same angle and travels an extra d sin θ on the way back. Two points in the same plane, a distance s apart along the beam's track, gain s cos θ on the way in and lose s cos θ on the way out. A displacement within the plane across that track changes neither path, so all points of one plane scatter in phase. All planes add constructively in first order when the path difference between neighbours is one wavelength:

2d sin θ = λ, so 2θ = 2 arcsin[λ/(2d)].

With the numbers above,

θ = arcsin(0.26104) = 15.132°, 2θ = 30.264° (0.5282 rad).

Copper radiation also contains the K-alpha2 line, at 1.5444 Å and with about half the intensity. Alone it would give 30.341°, which is 0.077° higher. When the peaks are much broader than this separation, both have nearly the same parabolic shape near their tops. The maximum of 2P(u − u₁) + P(u − u₂), with P(u) ≈ P₀ − Cu², follows from setting the derivative to zero:

−4C(u − u₁) − 2C(u − u₂) = 0, so u = (2u₁ + u₂)/3.

Over so small an interval the angle is nearly linear in the wavelength. One may therefore use the weighted mean wavelength,

(2 × 1.54059 + 1.5444)/3 = 1.54186 Å,

for which sin θ = 0.26126 and 2θ = 30.290°.

The answer to (a) is 2θ ≈ 30.3°, for K-alpha1 alone and for the unresolved doublet.

**Is the reflection present?**

Bragg's law says where a reflection may appear, not whether the atoms in the cell cancel it. In the polar orthorhombic phase (space group Pca2₁) the four hafnium atoms have the fractional coordinates

(x, y, 0), (−x, −y, ½), (x + ½, −y, 0), (½ − x, y, ½),

where the origin along the third axis has been put at a hafnium atom. For 111 each atom contributes exp(2πi × sum of its coordinates). Write y = ¼ + η. The four sums are then

¼ + x + η, ¼ − x − η, ¼ + x − η, and 1¼ − x + η.

The common quarter gives a factor i, and the whole turn in the last sum has no effect. Pairing opposite angles gives

S = i[2 cos 2π(x + η) + 2 cos 2π(x − η)] = 4i cos(2πx) cos(2πη).

For x = η = 0 the atoms form a face-centred pattern and add fully, |S| = 4. With the rough values x = 0.03 and y = 0.27, |S| = 3.898. Weighting atoms by their electron numbers, hafnium contributes 3.898 × 72 ≈ 281, while the eight oxygen atoms can contribute at most 8 × 8 = 64. They cannot cancel the reflection.

The angle can also be found without planes or Bragg's law. In a powder the crystallites point in all directions. For two atoms a distance r apart, the average of their interference term over directions is

½ ∫ cos(qru) du from −1 to 1 = sin(qr)/(qr), with q = 4π sin θ/λ.

This was summed over all pairs of hafnium atoms in a crystallite of 20 × 20 × 20 cells, with the rough coordinates above and the K-alpha1 wavelength. The maximum depends slightly on the crystallite size and approaches the Bragg angle as the crystallite grows, from 30.243° for 10 cells along each edge to 30.262° for 30. For 20 cells it falls at 30.260°, against 30.264° from Bragg's law.

**How wide is the peak?**

A grain of N planes has thickness L = Nd. Neighbouring planes differ in phase by φ = 4πd sin θ/λ, and summing the geometric series of N waves gives the intensity

I = sin²(Nφ/2)/sin²(φ/2).

At the Bragg angle φ = 2π. A small departure δθ changes φ by 4πd cos θ δθ/λ. With

u = 2πL cos θ δθ/λ,

the numerator is sin²u and the denominator is close to (u/N)², so I ≈ N²(sin u/u)². This falls to half its maximum at u = u_h = 1.3916. The full width in θ is 2δθ and the full width in 2θ is 4δθ, so

width in 2θ = Kλ/(L cos θ), K = 2u_h/π = 0.8859.

For 34 planes L = 10.03 nm, and

0.8859 × 0.154059 / (10.03 × 0.9653) = 0.0141 rad = 0.81°.

Summing the 34 waves directly gives 0.808°, against 0.807° from the formula. This value holds for a stack of wide 111 planes, and the shape of the grain changes it somewhat: the block of 20 × 20 × 20 cells used above, also about 10 nm across, gives 0.77°. The width is about ten times the doublet separation, as the use of the mean wavelength requires. The maximum of the two summed line profiles lies at 30.289°, next to the 30.290° found above. For much thicker grains the peaks would narrow, the doublet would begin to split, and a single mean wavelength would no longer describe the maximum.

**Comparison of the phases**

The tetragonal cell also has right angles, so the same formulas apply. They give 30.298° with K-alpha1, only 0.034° above the orthorhombic value. With a width of 0.81°, the peaks of the two phases in one film would merge. A single peak can be located more finely than its width, but even then the difference is no safe guide. It is about as large as the shift allowed by the rounding of the cell edges, and much smaller than the shift caused by half a percent of strain, both worked out below. If the edges of both cells are allowed their rounding, the difference lies anywhere from −0.03° to +0.10°, so even its sign is not fixed.

For the monoclinic cell the normal vector g must satisfy g·**a** = h, g·**b** = k and g·**c** = l for the reflection hkl, where **a**, **b** and **c** are the edge vectors. Put **a** along X and **b** along Y, so that **c** = (c cos β, 0, c sin β). The three conditions give

g_X = h/a, g_Y = k/b, g_Z = (l/c − h cos β/a)/sin β,

and again d = 1/|g|. Since cos β is negative, the sign of h matters, and the single 111 line of the orthorhombic cell has two counterparts. They lie at 28.4° for −111 and 31.7° for 111. Both are more than one peak width from 30.3°.

The answer to (b) is that a peak at this position separates the orthorhombic phase from the monoclinic one, but not from the tetragonal one. The erroneous 31.5°, set beside the correct monoclinic angles, would have led to the opposite judgement on the monoclinic phase. Even a very precise position would not establish ferroelectricity by itself, because the angle depends on the cell lengths and not on the atomic displacements that make the crystal polar.

**How far can the number be trusted?**

Differentiate λ = 2d sin θ at fixed wavelength:

0 = 2 sin θ δd + 2d cos θ δθ, so δ(2θ) = −2 tan θ (δd/d), in radians.

A larger spacing gives a smaller angle. The edges are given to 0.01 Å, so each may be off by 0.005 Å. Since d grows with every edge, the extremes occur when all three errors have the same sign, and 2θ then runs from 30.234° to 30.294° for K-alpha1. The third decimals above serve to compare calculations; the data support 30.3°.

Strain matters more. If the spacing is 0.5 percent larger, the formula gives −0.155° and direct recalculation gives −0.154°. Heating a freely expanding crystal by 100 K, with a rough expansion coefficient of 6 × 10⁻⁶ per kelvin, gives −0.019°. A film held by its substrate can shift by a different amount.

The geometry of the measurement can matter more still. A thin film can be measured with the beam entering at a small angle ω to the surface. For X-rays the refractive index is slightly below one, n = 1 − δ, where

δ = r_e λ² n_e/(2π),

r_e is the classical electron radius and n_e the electron density. The cell holds four HfO₂ units with 88 electrons each, so n_e = 2.634 Å⁻³ and δ = 2.80 × 10⁻⁵. Snell's law for angles measured from the surface is cos ω = n cos ω′, with ω′ the angle inside. For small angles it becomes

1 − ω²/2 = 1 − δ − ω′²/2, so ω′ = √(ω² − 2δ).

The beam runs at a shallower angle inside the film. Bragg's law fixes the deflection inside, so the angle measured outside rises by about ω − ω′. For ω = 1.0° this is 0.097°, and for ω = 0.5° it is 0.243°. Including refraction at the exit and the changed wavelength inside gives 0.100° and 0.247°. The K-alpha1 peak would then appear near 30.4° and 30.5° respectively. Below the critical angle √(2δ) = 0.429° the square root is imaginary and the formula fails. A thick sample without absorption would then reflect the beam totally. A 10 nm film on a lighter substrate does so only below the substrate's own critical angle. Above that angle the decaying wave reaches through the film and part of the beam enters the substrate: on silicon, without absorption, about 78 percent of the beam is reflected at 0.40° and 95 percent at 0.30°. Absorption, the resonant part of the atomic response and the wave reflected from the lower face of the film are left out, so the value at 0.5°, close to this limit, is rough. Including all three gives about 0.25° on silicon and 0.24° on titanium nitride. With absorption and the resonant part but no wave from the lower face, it is about 0.22°. In the symmetric geometry, where ω = θ, expanding the square root gives a shift of about δ/θ ≈ 10⁻⁴ rad at each crossing of the surface, or roughly 0.01° in all.

**Beside a real film**

A real film need not have the unstrained cell assumed here. Half a percent of strain in the measured spacing moves the peak by about 0.15°, more than four times the calculated difference between the orthorhombic and tetragonal cells. A change of composition can also alter the cell lengths, and a grazing beam adds the refraction shift. A peak found one or two tenths of a degree above 30.3° can therefore have more than one cause, and the position alone does not say which is at work. The numerical output below lists the main values.

Calculated quantities

```
cell edges a, b, c (angstrom): 5.24 5.06 5.04
1/a^2, 1/b^2, 1/c^2 (1/angstrom^2): 0.036420 0.039057 0.039368
sum of reciprocal squares (1/angstrom^2): 0.114844
spacing d111 (angstrom): 2.9508
spacing from plane through three points (angstrom): 2.9508
K-alpha1 wavelength (angstrom): 1.54059
K-alpha2 wavelength, input (angstrom): 1.5444
weighted mean wavelength (angstrom): 1.54186
sin(theta), K-alpha1: 0.26104
theta, K-alpha1 (degree): 15.132
two-theta, K-alpha1 (degree): 30.264
two-theta, K-alpha1 (radian): 0.5282
sin(theta), mean wavelength: 0.26126
two-theta, mean wavelength (degree): 30.290
two-theta, K-alpha2 (degree): 30.341
doublet separation (degree): 0.077
maximum of summed doublet (degree): 30.289
rough hafnium fractional x, y: 0.03 0.27
modulus of hafnium site sum for 111 (at most 4): 3.898
cells along each edge in pair-distance test: 20
maximum of pair-distance pattern (degree): 30.260
two-theta, all edges +0.005 angstrom (degree): 30.234
two-theta, all edges -0.005 angstrom (degree): 30.294
assumed spacing strain (percent): 0.5
strain shift, recomputed (degree): -0.154
strain shift, formula (degree): -0.155
rough expansion coefficient (1/K): 6e-06
shift on heating by 100 K (degree): -0.019
planes in stack: 34
stack thickness (nm): 10.03
shape factor K: 0.8859
peak width from wave sum (degree): 0.808
peak width from formula (degree): 0.807
electron density (1/angstrom^3): 2.634
refractive decrement delta: 2.80e-05
critical angle (degree): 0.429
shift at incidence 0.5 degree, full and short formula (degree): 0.247 0.243
shift at incidence 1.0 degree, full and short formula (degree): 0.100 0.097
rough tetragonal cell (angstrom): 5.06 5.06 5.20
tetragonal two-theta, same indexing (degree): 30.298
rough monoclinic cell (angstrom): 5.12 5.17 5.29
rough monoclinic angle beta (degree): 99.2
monoclinic -111 two-theta (degree): 28.4
monoclinic 111 two-theta (degree): 31.7
```
